# Coherent Spinodal of a Cubic Alloy and Its Elastic Suppression: verification in Python

```python
"""Coherent spinodal of a cubic alloy.

Result under test: a uniform coherent alloy of composition c0 is unstable if
and only if f''(c0) + 2 eta^2 Ymin < 0, where
  f     chemical free energy per volume (regular solution here),
  eta   relative change of lattice size per unit composition,
  Ymin  = 6 K mu/(K + 4 mu), K = C11 + 2 C12, mu = min(C44, (C11 - C12)/2).
Regular solution: the spinodal falls by 2 c0 (1-c0) v eta^2 Ymin / kB, with v
the volume per atom. Energies are in eV per atom, lengths in nm, moduli in GPa.
Material parameters are rough values in the regime of fcc Al-Zn films.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize
from scipy.special import expit

kB = constants.k / constants.e                  # eV/K
GPA_NM3 = 1e9 * 1e-27 / constants.e             # eV per (GPa nm^3)

# ---- rough model inputs ----
C11, C12, C44 = 107.0, 61.0, 28.0
lattice = 0.405
eta = -0.02
Tc = 620.0
c0 = 0.40
T_anneal = 520.0
film_strain = 0.002        # uniform elastic strain of the film
modulus_slope = 0.3        # d ln(modulus)/dc, size only
softening = 0.15           # fractional modulus loss at annealing temperature

volume = lattice**3 / 4
W = 2 * kB * Tc
kappa = W * lattice**2 / 12                     # eV nm^2 per atom
normal_C = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)


def stiffness(c11, c12, c44):
    C = np.zeros((6, 6))
    C[:3, :3] = c12
    C[range(3), range(3)] = c11
    C[range(3, 6), range(3, 6)] = c44
    return C


def soft_modulus(c11, c12, c44):
    K, mu = c11 + 2 * c12, min(c44, (c11 - c12) / 2)
    return 6 * K * mu / (K + 4 * mu)


def direction_modulus(n, c11=C11, c12=C12, c44=C44):
    """Elastic modulus Y of a plane composition wave along n."""
    n = np.asarray(n, float) / np.linalg.norm(n)
    K = c11 + 2 * c12
    gamma = (c12 + c44) * np.outer(n, n)
    gamma[range(3), range(3)] = c11 * n**2 + c44 * (1 - n**2)
    return 0.5 * (3 * K - K**2 * n @ np.linalg.solve(gamma, n))


def elastic_field_matrix(C, misfit, n=5):
    """Matrix E: mean elastic energy density = u.E.u/(2 n^3), any 3D field u.

    Displacements and uniform strain are eliminated by least squares.
    """
    q = np.fft.fftfreq(n, 1 / n)
    D = np.fft.ifft(1j * q[:, None] * np.fft.fft(np.eye(n), axis=0), axis=0).real
    one = np.eye(n)
    dx = np.kron(np.kron(D, one), one)
    dy = np.kron(np.kron(one, D), one)
    dz = np.kron(np.kron(one, one), D)
    Z = np.zeros_like(dx)
    strain = np.block([[dx, Z, Z], [Z, dy, Z], [Z, Z, dz],
                       [Z, dz, dy], [dz, Z, dx], [dy, dx, Z]])
    uniform = np.kron(np.eye(6), np.ones((n**3, 1)))
    root = np.kron(np.linalg.cholesky(C).T, np.eye(n**3))
    U, s, _ = np.linalg.svd(root @ np.hstack([strain, uniform]),
                            full_matrices=False)
    U = U[:, s > 1e-9 * s[0]]
    free = misfit * np.array([[1.0], [1], [1], [0], [0], [0]])
    S = root @ np.kron(free, np.eye(n**3))
    R = S - U @ (U.T @ S)
    return R.T @ R


def smallest_stiffness(E):
    """Smallest eigenvalue of E over fields of zero mean."""
    m = len(E)
    return np.linalg.eigvalsh(E + 1e3 * np.ones((m, m)) / m)[0]


# ---- elastic energy of arbitrary composition fields ----
Y = soft_modulus(C11, C12, C44)
Y100, Y110, Y111 = [direction_modulus(d) for d in
                    ([1, 0, 0], [1, 1, 0], [1, 1, 1])]
E_field = elastic_field_matrix(stiffness(C11, C12, C44), eta)
n_grid = 5
grid = np.indices((n_grid,) * 3).reshape(3, -1) * 2 * np.pi / n_grid
for hkl, formula in (([1, 0, 0], (C11 - C12) * (C11 + 2 * C12) / C11),
                     ([1, 1, 0], Y110),
                     ([1, 1, 1], 6 * C44 * (C11 + 2 * C12)
                      / (C11 + 2 * C12 + 4 * C44)),
                     ([2, 1, 0], direction_modulus([2, 1, 0]))):
    wave = np.cos(np.array(hkl) @ grid)
    solved = wave @ E_field @ wave / (2 * eta**2 * wave @ wave)
    assert abs(solved / formula - 1) < 1e-8

rng = np.random.default_rng(4)
field = rng.normal(size=n_grid**3)
field -= field.mean()
modes = np.fft.fftn(field.reshape((n_grid,) * 3)) / n_grid**3
freq = np.fft.fftfreq(n_grid, 1 / n_grid)
mode_sum = 0.0
for index in np.ndindex(modes.shape):
    if any(index):
        k_vec = [freq[i] for i in index]
        mode_sum += eta**2 * direction_modulus(k_vec) * abs(modes[index])**2
direct = field @ E_field @ field / (2 * n_grid**3)
assert abs(direct / mode_sum - 1) < 1e-8

# soft direction, for both signs of the elastic anisotropy
assert abs(smallest_stiffness(E_field) / (2 * eta**2 * Y) - 1) < 1e-7
C44_low = 15.0
E_low = elastic_field_matrix(stiffness(C11, C12, C44_low), eta)
Y_low = soft_modulus(C11, C12, C44_low)
assert abs(smallest_stiffness(E_low) / (2 * eta**2 * Y_low) - 1) < 1e-7
assert abs(direction_modulus([1, 1, 1], c44=C44_low) / Y_low - 1) < 1e-10
for n in rng.normal(size=(500, 3)):
    assert direction_modulus(n) >= Y * (1 - 1e-10)
    assert direction_modulus(n, c44=C44_low) >= Y_low * (1 - 1e-10)
compliance = np.linalg.inv(normal_C)
young100 = 1 / compliance[0, 0]
poisson100 = -compliance[0, 1] / compliance[0, 0]
assert abs(young100 / (1 - poisson100) / Y100 - 1) < 1e-10

# ---- spinodal temperatures ----
def chemical_energy(c, T):
    return W * c * (1 - c) + kB * T * (c * np.log(c) + (1 - c) * np.log(1 - c))


def numerical_curvature(T, h=1e-4):
    return (chemical_energy(c0 + h, T) - 2 * chemical_energy(c0, T)
            + chemical_energy(c0 - h, T)) / h**2


elastic_W = eta**2 * Y * volume * GPA_NM3       # reduction of W
T_chem = 4 * c0 * (1 - c0) * Tc
drop = 2 * c0 * (1 - c0) * elastic_W / kB
T_coh = T_chem - drop
Tc_coh = Tc - elastic_W / (2 * kB)
field_penalty = smallest_stiffness(E_field) * volume * GPA_NM3
T_chem_num = brentq(numerical_curvature, 300, 800)
T_coh_num = brentq(lambda T: numerical_curvature(T) + field_penalty, 300, 800)
assert abs(T_chem_num - T_chem) < 1e-2
assert abs(T_coh_num - T_coh) < 1e-2

curvature = kB * T_anneal / (c0 * (1 - c0)) - 2 * W
assert abs(numerical_curvature(T_anneal) - curvature) < 1e-6
eta_stop = np.sqrt(-curvature / (2 * Y * volume * GPA_NM3))
E_stop = elastic_field_matrix(stiffness(C11, C12, C44), eta_stop)
assert abs(smallest_stiffness(E_stop) * volume * GPA_NM3
           + numerical_curvature(T_anneal)) < 1e-6

# ---- gradient coefficient from explicit fcc neighbour pairs ----
def pair_gradient_ratio(layers):
    """Pair-model gradient energy over continuum value, wave along [100]."""
    amplitude = 0.1
    k = 2 * np.pi / (layers * lattice / 2)
    c = c0 + amplitude * np.cos(2 * np.pi * np.arange(layers) / layers)
    pair_sum = 0
    for shift in (-1, 0, 1):                    # four neighbours in each
        other = np.roll(c, shift)
        pair_sum = pair_sum + 4 * (c * (1 - other) + other * (1 - c))
    excess = np.mean(W / 24 * pair_sum - W * c * (1 - c))
    return excess / (kappa * k**2 * amplitude**2 / 2)


assert abs(pair_gradient_ratio(200) - 1) < 1e-3

# ---- growth of waves ----
drive_chem = -curvature
drive_coh = drive_chem - 2 * elastic_W
wave_crit = 2 * np.pi / np.sqrt(drive_coh / (2 * kappa))
wave_fast = np.sqrt(2) * wave_crit
wave_fast_chem = 2 * np.pi / np.sqrt(drive_chem / (4 * kappa))
rate_ratio = (drive_coh / drive_chem)**2


def predicted_rate(T, wavelength, elastic_on):
    k = 2 * np.pi / wavelength
    stiff = kB * T / (c0 * (1 - c0)) - 2 * W + 2 * kappa * k**2
    return -k**2 * (stiff + 2 * elastic_W * elastic_on)


def simulated_rate(T, wavelength, elastic_on, duration):
    """Nonlinear diffusion with unit mobility; stress from Hooke's law."""
    n = 16
    q2 = (2 * np.pi / wavelength * np.fft.fftfreq(n, 1 / n))**2

    def laplacian(y):
        return np.fft.ifft(-q2 * np.fft.fft(y)).real

    def change(_, u):
        c = c0 + u
        mu = kB * T * np.log(c / (1 - c)) + W * (1 - 2 * c)
        mu = mu - 2 * kappa * laplacian(u)
        if elastic_on:
            size = eta * u
            normal = size + 2 * C12 * size / C11    # total strain, no traction
            stress = normal_C @ np.array([normal - size, -size, -size])
            assert np.max(np.abs(stress[0])) < 1e-9
            mu = mu - eta * stress.sum(axis=0) * volume * GPA_NM3
        return laplacian(mu)

    start = 1e-4 * np.cos(2 * np.pi * np.arange(n) / n)
    run = solve_ivp(change, (0, duration), start, method="BDF",
                    rtol=1e-8, atol=1e-13)
    assert run.success
    final = 2 * np.fft.fft(run.y[:, -1])[1].real / n
    return np.log(final / 1e-4) / duration


T_window = 0.5 * (T_chem + T_coh)
wave_window = 10.0
cases = [(T_anneal, wave_fast, True), (T_anneal, wave_fast_chem, False),
         (T_anneal, 0.8 * wave_crit, True),
         (T_window, wave_window, True), (T_window, wave_window, False)]
rates = []
for T, wavelength, elastic_on in cases:
    expected = predicted_rate(T, wavelength, elastic_on)
    found = simulated_rate(T, wavelength, elastic_on, 0.2 / abs(expected))
    assert abs(found / expected - 1) < 2e-3
    rates.append(found)
assert rates[0] > 0 and rates[2] < 0            # either side of cutoff
assert rates[3] < 0 < rates[4]                  # elasticity alone stabilizes
assert abs(rates[0] / rates[1] / rate_ratio - 1) < 4e-3
trial = np.linspace(0.5, 3, 2501) * wave_crit
best = trial[np.argmax([predicted_rate(T_anneal, w, True) for w in trial])]
assert abs(best / wave_fast - 1) < 2e-3

# ---- compositions of two coherent layers ----
def binodal(T, critical):
    m = brentq(lambda y: y - np.tanh(y * critical / T), 1e-2, 1.0)
    return (1 - m) / 2, (1 + m) / 2


def layer_compositions(p):
    return c0 * expit(p[0]), c0 + (1 - c0) * expit(p[1])


def two_layer_energy(p):
    """Energy in meV per atom; in-plane strain common to both layers."""
    low, high = layer_compositions(p)
    part = (high - c0) / (high - low)
    total = 0.0
    for c, weight, normal in ((low, part, p[3]), (high, 1 - part, p[4])):
        e = 0.01 * np.array([normal, p[2], p[2]]) - eta * (c - c0)
        elastic = 0.5 * e @ normal_C @ e * volume * GPA_NM3
        total += weight * (chemical_energy(c, T_anneal) + elastic)
    return 1e3 * total


low_chem, high_chem = binodal(T_anneal, Tc)
low_coh, high_coh = binodal(T_anneal, Tc_coh)
search = minimize(two_layer_energy, [-1.0, -0.5, 0, 0, 0], method="BFGS",
                  options={"gtol": 1e-5, "maxiter": 500})
found_low, found_high = layer_compositions(search.x)
assert abs(found_low - low_coh) < 1e-3
assert abs(found_high - high_coh) < 1e-3

# ---- sizes of neglected effects ----
def relaxed_energy(size, total, free):
    """Least energy density (GPa) when strains listed in free may relax."""
    total = np.array(total, float)
    total[free] = 0
    residual = normal_C @ (size * np.ones(3) - total)
    total[free] = np.linalg.solve(normal_C[np.ix_(free, free)], residual[free])
    e = total - size
    return 0.5 * e @ normal_C @ e


plate_modulus = young100 / 2
assert abs(relaxed_energy(0.01, [0, 0, 0], [0, 2]) / 1e-4
           / plate_modulus - 1) < 1e-9


def film_energy(u):
    strain = [0, film_strain, film_strain]
    return (1 + modulus_slope * u) * relaxed_energy(eta * u, strain, [0])


film_shift = -2 * modulus_slope * film_strain / eta
h = 0.01
film_curvature = (film_energy(h) - 2 * film_energy(0) + film_energy(-h)) / h**2
assert abs(film_curvature / (2 * eta**2 * Y100) - 1 - film_shift) < 1e-6
# with constant moduli the uniform film strain must drop out
plain = [relaxed_energy(eta * u, [0, film_strain, film_strain], [0])
         for u in (h, 0, -h)]
plain_curvature = (plain[0] - 2 * plain[1] + plain[2]) / h**2
assert abs(plain_curvature / (2 * eta**2 * Y100) - 1) < 1e-6


def fluctuation_average(n):
    """Gaussian composition variance over c(1-c) at the chemical spinodal."""
    x = np.cos((np.arange(n) + 0.5) * np.pi / n)
    a, b, c = x[:, None, None], x[None, :, None], x[None, None, :]
    return np.mean(1 / (1 - (a * b + b * c + c * a) / 3))


variance = 2 * fluctuation_average(80) - fluctuation_average(40)
variance_check = 2 * fluctuation_average(48) - fluctuation_average(24)
assert abs(variance - variance_check) < 2e-3    # grid extrapolation error
layers_fast = int(round(wave_fast / (lattice / 2)))
lattice_error = 1 - pair_gradient_ratio(layers_fast)
layer_misfit = abs(eta) * (high_coh - low_coh)
dislocation_spacing = lattice / np.sqrt(2) / layer_misfit

# ---- output ----
print("INPUTS (rough, Al-Zn regime)")
print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"lattice parameter = {lattice:.3f} nm")
print(f"eta = {eta:.3f} (dimensionless)")
print(f"chemical critical temperature = {Tc:.0f} K")
print(f"composition c0 = {c0:.2f} (fraction)")
print(f"annealing temperature = {T_anneal:.0f} K")
print("ELASTIC PENALTY")
print(f"volume per atom = {volume:.5f} nm^3")
print(f"Y[100] = {Y100:.2f} GPa")
print(f"Y[110] = {Y110:.2f} GPa")
print(f"Y[111] = {Y111:.2f} GPa")
print(f"W = {1e3*W:.2f} meV/atom")
print(f"v eta^2 Y = {1e3*elastic_W:.3f} meV/atom")
print("SPINODAL")
print(f"chemical spinodal at c0 = {T_chem:.2f} K")
print(f"coherent spinodal at c0 = {T_coh:.2f} K")
print(f"same, from 3D field solution = {T_coh_num:.2f} K")
print(f"suppression at c0 = {drop:.2f} K")
print(f"coherent critical temperature = {Tc_coh:.2f} K")
print("AT THE ANNEALING TEMPERATURE")
print(f"v f'' = {1e3*curvature:.2f} meV/atom")
print(f"2 v eta^2 Y = {2e3*elastic_W:.2f} meV/atom")
print(f"sum = {-1e3*drive_coh:.2f} meV/atom")
print(f"|eta| that stops decomposition = {eta_stop:.4f}")
print(f"v kappa = {1e3*kappa:.3f} meV nm^2/atom")
print(f"cutoff wavelength = {wave_crit:.2f} nm")
print(f"fastest wavelength = {wave_fast:.2f} nm")
print(f"fastest without elasticity = {wave_fast_chem:.2f} nm")
print(f"peak rate, with/without elasticity = {rate_ratio:.3f}")
print(f"chemical phases c = {low_chem:.3f}, {high_chem:.3f}")
print(f"coherent phases c = {low_coh:.3f}, {high_coh:.3f}")
print(f"two-layer minimum c = {found_low:.3f}, {found_high:.3f}")
print("BETWEEN THE SPINODALS (unit mobility)")
print(f"temperature = {T_window:.2f} K, wave = {wave_window:.0f} nm")
print(f"simulated rate, elastic = {1e3*rates[3]:.3f} meV/nm^2")
print(f"simulated rate, no elastic = {1e3*rates[4]:.3f} meV/nm^2")
print("NEGLECTED EFFECTS")
print(f"suppression for [111] waves = {drop*Y111/Y100:.2f} K")
print(f"assumed thermal softening = {100*softening:.0f} %")
print(f"suppression after softening = {drop*(1-softening):.2f} K")
print(f"film strain = {100*film_strain:.1f} %")
print(f"assumed d ln(modulus)/dc = {modulus_slope:.1f}")
print(f"resulting change of penalty = {100*film_shift:.1f} %")
print(f"thin-plate modulus E100/2 = {plate_modulus:.2f} GPa")
print(f"thin-plate suppression = {drop*plate_modulus/Y100:.2f} K")
print(f"lattice error of gradient term = {100*lattice_error:.2f} %")
print(f"misfit between coherent phases = {100*layer_misfit:.2f} %")
print(f"misfit-dislocation spacing = {dislocation_spacing:.1f} nm")
print(f"Gaussian variance/[c(1-c)] = {variance:.3f}")
print("PASS")
```

Running it gives:

```
INPUTS (rough, Al-Zn regime)
C11, C12, C44 = 107, 61, 28 GPa
lattice parameter = 0.405 nm
eta = -0.020 (dimensionless)
chemical critical temperature = 620 K
composition c0 = 0.40 (fraction)
annealing temperature = 520 K
ELASTIC PENALTY
volume per atom = 0.01661 nm^3
Y[100] = 98.45 GPa
Y[110] = 109.39 GPa
Y[111] = 112.82 GPa
W = 106.85 meV/atom
v eta^2 Y = 4.082 meV/atom
SPINODAL
chemical spinodal at c0 = 595.20 K
coherent spinodal at c0 = 572.46 K
same, from 3D field solution = 572.46 K
suppression at c0 = 22.74 K
coherent critical temperature = 596.32 K
AT THE ANNEALING TEMPERATURE
v f'' = -27.00 meV/atom
2 v eta^2 Y = 8.16 meV/atom
sum = -18.84 meV/atom
|eta| that stops decomposition = 0.0364
v kappa = 1.461 meV nm^2/atom
cutoff wavelength = 2.47 nm
fastest wavelength = 3.50 nm
fastest without elasticity = 2.92 nm
peak rate, with/without elasticity = 0.487
chemical phases c = 0.175, 0.825
coherent phases c = 0.206, 0.794
two-layer minimum c = 0.206, 0.794
BETWEEN THE SPINODALS (unit mobility)
temperature = 583.83 K, wave = 10 nm
simulated rate, elastic = -2.067 meV/nm^2
simulated rate, no elastic = 1.156 meV/nm^2
NEGLECTED EFFECTS
suppression for [111] waves = 26.06 K
assumed thermal softening = 15 %
suppression after softening = 19.33 K
film strain = 0.2 %
assumed d ln(modulus)/dc = 0.3
resulting change of penalty = 6.0 %
thin-plate modulus E100/2 = 31.35 GPa
thin-plate suppression = 7.24 K
lattice error of gradient term = 1.13 %
misfit between coherent phases = 1.17 %
misfit-dislocation spacing = 24.4 nm
Gaussian variance/[c(1-c)] = 1.345
PASS
```
